NONANALYTIC SPIN SUSCEPTIBILITY OF A CLEAN FERMI LIQUID

1. Premises and conventions

- Fermions of spin 1/2 in d = 2 or 3, no disorder, one parabolic band of mass m_b, paramagnetic state.
- Fermi wavenumber kF, velocity v, Fermi energy E_F = ħv kF/2. Temperature enters as t = k_B T, with t ≪ E_F; β = 1/t.
- A static field along z shifts the energy of spin σ = ±1 by −σh(x). Here h = gμ_B B/2 is an energy, |h| ≪ E_F, and h varies with wavenumbers q ≪ kF. Orbital effects of the field are left out.
- Interaction U∫n↑n↓, short-ranged on the scale 1/kF and regularised at shorter distances. It is treated to second order.
- ν is the density of states per spin and u = Uν.
- Ω[h] is the grand potential, V the volume. χ = −∂²(Ω/V)/∂h². The free value is χ0 = 2ν, because n↑ − n↓ = 2νh.
- δχ denotes the leading nonanalytic part of χ.

ν = kF/(2πħv) for d = 2, ν = kF²/(2π²ħv) for d = 3.

2. Second-order grand potential

Imaginary time τ is measured in inverse energy. Expanding Ω = −t ln Z gives

Ω₂ = −(U²/2) ∫dx dx' ∫₀^β dτ [⟨n↑n↑'⟩⟨n↓n↓'⟩ − n↑n↓n↑'n↓'].

By Wick's theorem ⟨n_σ n_σ'⟩ = n_σ n_σ' + K_σ, with K_σ = −G_σ(x,x';τ) G_σ(x',x;−τ). The bracket is therefore

K↑K↓ + n↑n↑'K↓ + n↓n↓'K↑.

A singularity at small q or h needs a contribution from large distances r = |x − x'| that does not oscillate with kF r. At bounded r every phase can be expanded in h and q. So the task is to find the smooth long-distance tail of each term.

3. Green function at large distance

Spectral kernel of the free gas at energy ξ from the Fermi level:

d = 3: ρ = k sin(kr)/(2π²ħv r)
d = 2: ρ = k J₀(kr)/(2πħv)

Use J₀(z) → √(2/(πz)) cos(z − π/4), set k = kF in the amplitude and k = kF + ξ/ħv in the phase. Both cases become

ρ = 2α cos(θ + ξr/ħv)
θ = kF r − (d−1)π/4
α = (1/(2πħv)) (kF/(2πr))^((d−1)/2).

Field: the local wavenumber on the straight path is kF + (ξ + σh)/ħv to first order. Hence

θ_σ = θ + (σ/ħv) ∫h ds.

Bending of the path and changes of the amplitude carry extra factors q/kF or h/E_F and are dropped at leading order.

For 0 < τ < β, G = −∫dξ ρ e^(−ξτ)/(1 + e^(−βξ)). The integral

∫dξ e^(−sξ)/(1 + e^(−βξ)) = πt/sin(πts), 0 < Re s < β,

gives

G_σ(τ) = −α [e^(iθ_σ) g + e^(−iθ_σ) g*]
g = πt / sin[πt(τ − ir/ħv)].

Antiperiodicity, G(−τ) = −G(β−τ), together with g(β−τ) = g*(τ), gives

G_σ(−τ) = α [e^(iθ_σ) g* + e^(−iθ_σ) g].

A static real potential makes G symmetric in x and x', so both directions carry the same field phase. Multiplying out,

K_σ = 2α² [|g|² cos 2θ_σ + Re g²].

4. Which terms are singular

(a) Terms with a single K_σ. The cosine oscillates with 2kF r. The smooth part Re g² contains no field, and its time integral vanishes:

∫₀^β dτ Re g² = 0,

because the primitive of 1/sin² is −cot, which has the same value at both ends. The densities n_σ multiplying K_σ are local responses of the free gas, whose static kernel is this same integral. No smooth tail results.

(b) The term K↑K↓. Average over the fast common phase θ:

smooth part of K↑K↓ = 4α⁴ [(Re g²)² + ½|g|⁴ cos 2(θ↑ − θ↓)].

The first piece contains no field. The second does, through

Φ = 2(θ↑ − θ↓) = (4/ħv) ∫h ds.

Regroup the four Green functions as [G↑(τ)G↓(−τ)][G↓(τ)G↑(−τ)]. The field-dependent piece is then a product of two spin-flip particle–hole pairs. 

Time integral, with X = 2πtr/ħv:

W(r) = ∫₀^β dτ |g|⁴ = 4π(πt)³ cosh X / sinh³X
t → 0: W = π(ħv)³/(2r³).

The singular functional is therefore

Ω_s[h] = −U² ∫d^dR ∫d^dr α⁴ W(r) cos Φ.   (*)

R is the midpoint of the path and r its vector.

5. Susceptibility at finite q

Take h(x) = h₀ cos(q·x). Then

∫h ds = h₀ cos(q·R) r S, S = sin(z)/z, z = q·r/2.

Expand cos Φ to −Φ²/2 and average cos²(q·R) to 1/2. The definition of χ gives Ω/V = −χ(q)h₀²/4, so

δχ(q) = −(16U²/(ħv)²) ∫d^dr r² α⁴ W S².   (**)

d = 2, t = 0. The radial integrand is r⁻² S². Subtract its value at q = 0, a constant fixed at short distance. With p = |q cos φ|/2,

∫₀^∞ dr r⁻² [sin²(pr)/(pr)² − 1] = −πp/3.

The angular mean of |cos φ| is 2/π, so the mean of p is |q|/π and the integral averages to −|q|/3. Inserting the prefactors,

δχ = U²kF²|q|/(12π⁴(ħv)³)

δχ(q)/χ0 = (u²/3π) |q|/kF.   (d = 2)

d = 3, t = 0. The radial integrand is r⁻³ S². For qr ≪ 1, S² = 1 − z²/3 + …, and the mean of z² is q²r²/12. The integrand thus contains −q²/(36r) between r ~ 1/kF and r ~ 1/|q|, which gives −(q²/36) ln(kF/|q|). Hence

δχ(q)/χ0 = c (q/kF)² ln(2kF/|q|), c = u²/72.   (d = 3)

The factor 2 in the logarithm is a choice of cutoff: changing it adds an analytic q² term. Both corrections are positive, so χ first rises with |q|.

6. Temperature

Set q = 0 in (**), so S = 1, and subtract t = 0.

d = 2. With r = ħvX/(2πt), the integral needed is

∫₀^∞ dX X [cosh X/sinh³X − 1/X³] = ½ ∫₀^∞ dX [1/sinh²X − 1/X²] = −1/2.

The first step is a partial integration with vanishing boundary terms. The second uses the primitive −coth X + 1/X. Hence

δχ(T)/χ0 = (u²/2) k_BT/E_F.   (d = 2)

d = 3. The factor X is missing, and

∫₀^∞ dX [cosh X/sinh³X − 1/X³] = −1/6.

The integral converges at both ends, so this tail gives a regular T² term without a logarithm.

7. Uniform field

Now Φ = κr with κ = (4/ħv)h. At t = 0, (*) contains ∫dr r^(−d−2) cos κr.

d = 2. Remove the terms 1 − κ²r²/2, which are analytic in h:

∫₀^∞ dr r⁻⁴ [cos κr − 1 + κ²r²/2] = π|κ|³/12.

Ω_s/V = −u²χ0|h|³/(6E_F)

δχ(h)/χ0 = u²|h|/E_F.   (d = 2)

d = 3. The term κ⁴r⁴/24 of the cosine gives (κ⁴/24) ln(1/r) between the limits 1/|κ| and 1/kF:

Ω_s/V = −u²χ0h⁴/(12E_F²) · ln(E_F/|h|)

δχ(h)/χ0 = u²(h/E_F)² ln(E_F/|h|), to leading logarithm.   (d = 3)

8. Check in momentum space, d = 2, t = 0

Regrouping into spin-flip pairs replaces K↑K↓ by the square of the spin-flip polarisation Π. For small q, with h = Δ/2 and D = Δ + ħvq cos φ, integration over ξ gives

Π(q,ω) = ν ⟨1 − iω/(iω − D)⟩ = ν [1 − |ω|/√(M² + (ħvq)²)].

The angle brackets denote the mean over φ. For ω > 0, M = ω + iΔ; for ω < 0, M is the complex conjugate of its value at |ω|. The root has positive real part.

In ∫q dq Π² the term linear in |ω| yields 2ν²|ω|M/(ħv)² besides cutoff terms; its Δ cancels between ±ω. The quadratic term yields −ν²ω² ln M/(ħv)². Its sum over ±ω contains ln(ω² + Δ²). Differentiate:

(d/dΔ) ω² ln(ω² + Δ²) = 2Δ − 2Δ³/(ω² + Δ²).

The first term is analytic. The second, integrated with dω/2π over all ω, gives −Δ|Δ|, hence −|Δ|³/3 after integration over Δ. Collecting factors,

Ω_s/V = −(U²/2)(1/2π)(−ν²/(2(ħv)²))(−|Δ|³/3) = −U²ν²|Δ|³/(24π(ħv)²).

With h = Δ/2 this is the d = 2 result of section 7.

9. Free energy of the magnetisation

Let m = n↑ − n↓ and F(m) = Ω/V + hm. A small addition to Ω at fixed h equals, to first order, the addition to F at fixed m. Insert h = m/χ0:

d = 2: F_s = −w₂|m|³, w₂ = u²/(6E_Fχ0²)
d = 3: F_s = +w₃m⁴ ln(|m|/(χ0E_F)), w₃ = u²/(12E_F²χ0³).

For small m both are negative. In d = 2 this is −|m|^(d+1); in d = 3 the same power acquires a logarithm.

10. Consequence for the local Hertz action

The static part of the local Hertz action is a power series in q² and m² with constant coefficients. The static quadratic kernel of F is 1/(2χ(q)). To order u², its nonanalytic parts are

d = 2: −(1/2χ0)(u²/3π)|q|/kF
d = 3: −(1/2χ0) c (q/kF)² ln(2kF/|q|).

Neither occurs in a power series in q². Let a regular gradient term add +(1/2χ0) a (q/kF)², with a > 0. In d = 3 the sum is negative for |q| < 2kF e^(−a/c); in d = 2 it is negative for |q|/kF < u²/(3πa). The assumed local form with a positive gradient term thus fails at small q.

The uniform part fails as well. Take as a further premise that the coefficient R of ½m² can be tuned to zero while the singular terms keep their form.

d = 3: F = ½Rm² + w₃m⁴ ln(|m|/m*), where m* contains the regular quartic term. The conditions F = 0 and F' = 0 at m ≠ 0 give

m₁ = m* e^(−1/2), R₁ = w₃m₁².

d = 2: F = ½Rm² − w₂|m|³ + bm⁴ with b > 0. The same conditions give

m₁ = w₂/(2b), R₁ = w₂²/(2b).

In both cases R₁ > 0. The magnetisation jumps to m₁ before R reaches zero, so within this functional the transition is of first order. For R > 0, a quartic function with positive m⁴ coefficient has its minimum at m = 0 and no such jump.

11. Numerical illustration: a two-dimensional semiconductor channel

Model channel with one valley and a parabolic band. All parameters are assumed: sheet density 10¹² cm⁻², band mass 0.2 electron masses, g = 2, coupling u = 0.3. The magnetic field lies in the plane of a layer thin enough to be treated as strictly two-dimensional, so the field acts on the spin alone.

Fermi sea:
kF = √(2πn) = 0.251 nm⁻¹
E_F = πħ²n/m_b = 12.0 meV

Each correction is evaluated with the other two variables set to zero.

Modulation of wavelength 200 nm:
|q|/kF = 0.125
δχ/χ0 = (u²/3π)|q|/kF = 0.120 %

Temperature 4 K:
k_BT/E_F = 0.0288
δχ/χ0 = (u²/2)k_BT/E_F = 0.130 %

Field 5 T:
h = gμ_B B/2 = 0.289 meV
δχ/χ0 = u²h/E_F = 0.218 %

All three corrections raise the susceptibility of the model channel, and each is linear in its variable.